# How Acceptor Codoping Raises Equilibrium Donor Solubility: verification in Python

```python
"""Acceptor codoping and equilibrium donor solubility.
Result under test: if D*n = K and n*p = ni^2 at fixed temperature and donor
activity, and D + p = n + A, then
    n = -A/2 + sqrt(A^2/4 + K + ni^2),   D = K/n,
so D rises and n falls with A, while D - A = n - p also falls.
D: ionized donors, A: frozen ionized acceptors, n: electrons, p: holes.
Densities are in cm^-3 unless a name says otherwise; the tests by state
counting use particle numbers and energies in units of kT.
Example: interstitial Li in B-doped Si, with rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln, expit


def closed_form(K, ni2, A):
    n = -A / 2 + np.sqrt(A * A / 4 + K + ni2)
    return n, K / n


def neutrality_root(K, ni2, A, Kp=0.0):
    """Solve charge balance numerically; Kp is the pair association constant.
    Returns electrons, free ionized donors, total donors."""
    def charge(log_n):
        n = np.exp(log_n)
        return (K + ni2) / n - n - A / (1 + Kp * K / n)
    middle = 0.5 * np.log(K + ni2)
    n = np.exp(brentq(charge, middle - 12, middle + 12, xtol=1e-13))
    D = K / n
    pairs = Kp * D * A / (1 + Kp * D)
    return n, D, D + pairs


def log_binomial(M, k):
    return gammaln(M + 1) - gammaln(k + 1) - gammaln(M - k + 1)


def count_states(a, gap, cost, dmax, hmax, binding=None, neighbours=4):
    """Average over all neutral states of a finite crystal.
    M donor sites, M conduction and M valence states; a fixed acceptors
    (negative a: fixed foreign donors). cost = energy of donor + electron."""
    M = 1.0e7
    Ec, Ev = 0.6 * gap, -0.4 * gap
    donor_energy = cost - Ec
    mmax = 0 if binding is None else a
    d = np.arange(dmax + 1.0)[:, None, None]
    h = np.arange(hmax + 1.0)[None, :, None]
    m = np.arange(mmax + 1.0)[None, None, :]
    e = d + h - a + m
    allowed = e >= 0
    e = np.where(allowed, e, 0.0)
    logw = (log_binomial(M, d) - d * donor_energy
            + log_binomial(M, h) + h * Ev
            + log_binomial(M, e) - e * Ec)
    if binding is not None:
        logw = logw + (log_binomial(float(a), m) + m * np.log(neighbours)
                       - m * (donor_energy - binding))
    logw = np.where(allowed, logw, -np.inf)
    w = np.exp(logw - logw.max())
    w /= w.sum()
    K = M * M * np.exp(-cost)
    ni2 = M * M * np.exp(-gap)
    Kp = 0.0 if binding is None else neighbours * np.exp(binding) / M
    means = [float((w * x).sum()) for x in (d, e, h, d * e, e * h, m)]
    return means, K, ni2, Kp


# State counting against mass action and the closed form
counted = {}
for label, a, gap, dmax, hmax in (
        ("none", 0, 23.0, 700, 300), ("acceptor", 300, 23.0, 800, 300),
        ("foreign donor", -200, 23.0, 600, 300),
        ("buffered none", 0, 17.0, 150, 2800),
        ("buffered acceptor", 300, 17.0, 150, 2800)):
    (d, e, h, de, eh, _), K, ni2, _ = count_states(a, gap, 21.0, dmax, hmax)
    n_formula, d_formula = closed_form(K, ni2, a)
    assert abs(de / K - 1) < 1e-3 and abs(eh / ni2 - 1) < 1e-3
    assert abs(d / d_formula - 1) < 5e-3
    assert abs(e / n_formula - 1) < 5e-3
    counted[label] = (d, e, d_formula)
gain_free = counted["acceptor"][0] / counted["none"][0]
gain_buffered = counted["buffered acceptor"][0] / counted["buffered none"][0]
assert counted["foreign donor"][0] < counted["none"][0]
assert gain_free > 1.4 and 1.0 < gain_buffered < 1.15

# State counting with donor-acceptor pairs
(d, e, h, _, _, m), K, ni2, Kp = count_states(100, 25.0, 23.0, 350, 100, 9.0)
n_pair, d_pair, total_pair = neutrality_root(K, ni2, 100, Kp)
assert abs((d + m) / total_pair - 1) < 0.01
assert abs(e / n_pair - 1) < 0.015
assert m > 10

# Example inputs
T = 1100.0
gap_eV, mass_e, mass_h = 0.85, 1.1, 1.15
eps, lattice_A = 11.7, 5.43
S0, A_main = 2.0e19, 2.0e19
level_eV = 0.033
anneal_s = 600.0
li_prefactor, li_barrier = 2.5e-3, 0.65
b_prefactor, b_barrier = 1.0, 3.5

kT = const.k * T / const.e
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr_m = const.physical_constants["Bohr radius"][0]
bohr_cm, bohr_A = bohr_m * 100, bohr_m * 1e10
T_au = kT / hartree


def band_density(mass):
    return 2 * (mass * T_au / (2 * np.pi)) ** 1.5 / bohr_cm ** 3


Nc, Nv = band_density(mass_e), band_density(mass_h)
box = 400.0
k_box = 2 * np.pi * np.arange(-200, 201) / box
line_sum = np.exp(-k_box ** 2 / (2 * mass_e * T_au)).sum() / box
assert abs(2 * line_sum ** 3 / bohr_cm ** 3 / Nc - 1) < 1e-9

ni2 = Nc * Nv * np.exp(-gap_eV / kT)
ni = np.sqrt(ni2)
n0 = S0 / 2 + np.sqrt(S0 ** 2 / 4 + ni2)
K = S0 * n0
sites = 8 / (lattice_A * 1e-8) ** 3
free_energy = kT * np.log(sites * Nc / K)
assert abs(neutrality_root(K, ni2, 0.0)[1] / S0 - 1) < 1e-9

# Slopes, monotonic trends and limits from the numerical root
scan = np.linspace(0, 3e20, 121)
roots = np.array([neutrality_root(K, ni2, A)[:2] for A in scan])
assert np.all(np.diff(roots[:, 0]) < 0) and np.all(np.diff(roots[:, 1]) > 0)
assert np.all(np.diff(roots[:, 1] - scan) < 0)
step = 1e16
for A in (0.0, A_main, 1e20):
    n, D = closed_form(K, ni2, A)
    lo, hi = (neutrality_root(K, ni2, A + s) for s in (-step, step))
    total = n + ni2 / n + D
    assert abs((hi[1] - lo[1]) / (2 * step) - D / total) < 1e-5
    assert abs((hi[0] - lo[0]) / (2 * step) + n / (2 * n + A)) < 1e-5
    net_slope = (hi[1] - lo[1]) / (2 * step) - 1
    assert abs(net_slope + (n + ni2 / n) / total) < 1e-5
slope_zero = K / (2 * (K + ni2))
slope_limit = K / (K + ni2)
lo, hi = (neutrality_root(K, ni2, s)[1] for s in (-step, step))
assert abs((hi - lo) / (2 * step) - slope_zero) < 1e-5
far = 1e22
assert abs(neutrality_root(K, ni2, far)[1] / far - slope_limit) < 1e-3
A_cross = brentq(lambda A: neutrality_root(K, ni2, A)[1] - A, 1e18, 1e22)
assert abs(A_cross / (K / ni) - 1) < 1e-6

n_main, D_main = closed_form(K, ni2, A_main)


# Fermi statistics: D*exp(eta) is fixed, calibrated to the same S0
def fermi_half(eta):
    top = max(eta, 0.0) + 45.0
    # x = y^2 removes the square-root endpoint
    value = quad(lambda y: 2 * y * y * expit(eta - y * y),
                 0, np.sqrt(top), epsabs=1e-13, epsrel=1e-10)[0]
    return 2 / np.sqrt(np.pi) * value


def net_carriers(eta):
    return Nc * fermi_half(eta) - Nv * fermi_half(-eta - gap_eV / kT)


assert abs(fermi_half(-8.0) / np.exp(-8.0) - 1) < 1e-3
eta0 = brentq(lambda x: net_carriers(x) - S0, -8, 4)
eta1 = brentq(lambda x: S0 * np.exp(eta0 - x) - A_main - net_carriers(x),
              -8, 4)
D_fermi = S0 * np.exp(eta0 - eta1)
product_change = (D_fermi * Nc * fermi_half(eta1)
                  / (S0 * Nc * fermi_half(eta0)) - 1)

# Pairing with unscreened point charges on the four nearest sites
coulomb_length = bohr_A / (eps * T_au)
pair_distance = np.sqrt(3) / 4 * lattice_A
pair_energy = kT * coulomb_length / pair_distance
Kp = 4 / sites * np.exp(pair_energy / kT)
n_p, D_p, total_p = neutrality_root(K, ni2, A_main, Kp)
assert total_p > D_main and n_p > n_main
assert abs((total_p - A_main) / (n_p - ni2 / n_p) - 1) < 1e-8

# Neutral donors, if the shallow level survives; same total uptake S0.
# Two spin states of one orbital; silicon's six valleys allow up to twelve
# bound states, which would give more neutral donors
q = 2 * np.exp(level_eV / kT) / Nc
K_level = np.exp(brentq(
    lambda x: np.exp(x) / np.sqrt(np.exp(x) + ni2) + q * np.exp(x) - S0,
    np.log(K) - 8, np.log(K) + 1))
neutral = q * K_level
total_level = closed_form(K_level, ni2, A_main)[1] + neutral


# Screening by mobile charges, treated as classical points: both mass-action
# constants share an activity factor. The potential of the fixed boron is
# left out, so this is not the full Coulomb correction
def screening(n, p, D):
    kappa = np.sqrt(4 * np.pi * coulomb_length * (n + p + D) * 1e-24)
    return kappa, coulomb_length * kappa / (2 * (1 + kappa * pair_distance))


kappa0, work0 = screening(n0, ni2 / n0, S0)
factor = 1.0
for _ in range(200):
    n_s, D_s = closed_form(K * factor, ni2 * factor, A_main)
    new_factor = np.exp(2 * (screening(n_s, ni2 * factor / n_s, D_s)[1]
                             - work0))
    change = abs(new_factor - factor)
    factor = new_factor
assert change < 1e-10

li_length = np.sqrt(li_prefactor * np.exp(-li_barrier / kT) * anneal_s)
b_length = np.sqrt(b_prefactor * np.exp(-b_barrier / kT) * anneal_s)
assert li_length > 1e3 * b_length

print("State counting, particle numbers:")
for label, (d, e, f) in counted.items():
    print(f"  {label}: donors {d:.2f}, formula {f:.2f}, electrons {e:.2f}")
print(f"  donor gain free {gain_free:.3f}, buffered {gain_buffered:.3f}")
print(f"Li in Si: temperature {T:.0f} K, kT {kT:.5f} eV")
print(f"Gap {gap_eV:.2f} eV; DOS masses {mass_e:.2f}, {mass_h:.2f} m_e")
print(f"Relative permittivity {eps:.1f}; lattice {lattice_A:.2f} angstrom")
print(f"Nc {Nc:.3e}, Nv {Nv:.3e}, ni {ni:.3e} cm^-3")
print(f"Uptake without boron S0 {S0:.3e}, n0 {n0:.3e} cm^-3")
print(f"Solubility product K {K:.4e} cm^-6")
print(f"Donor site density {sites:.3e} cm^-3")
print(f"Reaction free energy {free_energy:.3f} eV")
print("A, n, D, D-A in cm^-3; slope dD/dA")
for A in (0.0, 5e18, 1e19, 2e19, 5e19, 1e20):
    n, D = closed_form(K, ni2, A)
    print(f"  {A:.2e} {n:.3e} {D:.3e} {D-A:.3e} {D/(n+ni2/n+D):.3f}")
print(f"Main boron content {A_main:.2e} cm^-3")
print(f"Main D {D_main:.3e} cm^-3 = {D_main*1e-24:.3e} angstrom^-3")
print(f"Main n {n_main:.3e} cm^-3 = {n_main*1e-24:.3e} angstrom^-3")
print(f"Main p {ni2/n_main:.3e} cm^-3")
print(f"Ratios D/S0 {D_main/S0:.3f}, n/n0 {n_main/n0:.3f}")
print(f"Net donors / S0 {(D_main-A_main)/S0:.3f}")
print(f"Large-A slope {slope_limit:.4f}; crossing A {A_cross:.3e} cm^-3")
print(f"Anneal {anneal_s:.0f} s; Li length {li_length*1e7:.3e} nm")
print(f"B length {b_length*1e7:.2f} nm")
print(f"Li diffusion: {li_prefactor:.1e} cm2/s, {li_barrier:.2f} eV")
print(f"B diffusion: {b_prefactor:.1f} cm2/s, {b_barrier:.2f} eV")
print(f"Fermi statistics: D {D_fermi:.3e} cm^-3")
print(f"  D change {100*(D_fermi/D_main-1):.2f} %")
print(f"  change of D*n with boron {100*product_change:.2f} %")
print(f"Pair distance {pair_distance:.3f} A, energy {pair_energy:.3f} eV")
print(f"Pair constant {Kp:.3e} cm^3")
print(f"Pairing: total D {total_p:.3e}, free D {D_p:.3e} cm^-3")
print(f"  n {n_p:.3e} cm^-3; total D change {100*(total_p/D_main-1):.1f} %")
print(f"  paired boron fraction {(total_p-D_p)/A_main:.3f}")
print(f"Two-state level {level_eV:.3f} eV: neutral D {neutral:.3e} cm^-3")
print(f"  total D {total_level:.3e} cm^-3")
print(f"Screening length {1/kappa0:.2f} A; Coulomb {coulomb_length:.2f} A")
print(f"Mobile-charge screening: D {D_s:.3e} cm^-3, K factor {factor:.3f}")
print(f"Site filling {100*D_main/sites:.4f} %")
print("tests ok")
```

Running it gives:

```
State counting, particle numbers:
  none: donors 258.20, formula 258.43, electrons 293.15
  acceptor: donors 422.18, formula 422.37, electrons 179.32
  foreign donor: donors 184.74, formula 184.95, electrons 409.75
  buffered none: donors 36.93, formula 36.93, electrons 2052.57
  buffered acceptor: donors 39.72, formula 39.73, electrons 1908.04
  donor gain free 1.635, buffered 1.076
Li in Si: temperature 1100 K, kT 0.09479 eV
Gap 0.85 eV; DOS masses 1.10, 1.15 m_e
Relative permittivity 11.7; lattice 5.43 angstrom
Nc 2.033e+20, Nv 2.173e+20, ni 2.373e+18 cm^-3
Uptake without boron S0 2.000e+19, n0 2.028e+19 cm^-3
Solubility product K 4.0556e+38 cm^-6
Donor site density 4.997e+22 cm^-3
Reaction free energy 0.960 eV
A, n, D, D-A in cm^-3; slope dD/dA
  0.00e+00 2.028e+19 2.000e+19 2.000e+19 0.493
  5.00e+18 1.793e+19 2.262e+19 1.762e+19 0.553
  1.00e+19 1.589e+19 2.553e+19 1.553e+19 0.611
  2.00e+19 1.261e+19 3.216e+19 1.216e+19 0.711
  5.00e+19 7.190e+18 5.641e+19 6.406e+18 0.876
  1.00e+20 3.955e+18 1.025e+20 2.531e+18 0.950
Main boron content 2.00e+19 cm^-3
Main D 3.216e+19 cm^-3 = 3.216e-05 angstrom^-3
Main n 1.261e+19 cm^-3 = 1.261e-05 angstrom^-3
Main p 4.467e+17 cm^-3
Ratios D/S0 1.608, n/n0 0.622
Net donors / S0 0.608
Large-A slope 0.9863; crossing A 1.709e+20 cm^-3
Anneal 600 s; Li length 3.972e+05 nm
B length 2.35 nm
Li diffusion: 2.5e-03 cm2/s, 0.65 eV
B diffusion: 1.0 cm2/s, 3.50 eV
Fermi statistics: D 3.229e+19 cm^-3
  D change 0.39 %
  change of D*n with boron 1.32 %
Pair distance 2.351 A, energy 0.523 eV
Pair constant 2.002e-20 cm^3
Pairing: total D 3.444e+19, free D 2.736e+19 cm^-3
  n 1.482e+19 cm^-3; total D change 7.1 %
  paired boron fraction 0.354
Two-state level 0.033 eV: neutral D 3.755e+18 cm^-3
  total D 3.252e+19 cm^-3
Screening length 12.29 A; Coulomb 12.98 A
Mobile-charge screening: D 3.261e+19 cm^-3, K factor 1.050
Site filling 0.0644 %
tests ok
```
